# Negative differential resistance in double-barrier diodes does not prove coherent tunnelling: test program

```python
# Result under test: a double-barrier diode has the same energy-integrated
# resonant current, and the same negative differential resistance (NDR), for
# coherent and for sequential tunnelling, if the level stays narrow:
#   J = (e/hbar) * GL*GR/(GL+GR) * m/(pi hbar^2) * S(Er).
# GL, GR: escape widths to emitter and collector; Er: level energy above the
# emitter band edge; S: thermal supply (emitter minus collector), in eV.
# While the line stays narrow, phase breaking of width Gphi lowers the
# transmission peak but hardly changes its area.
# Energies in eV, lengths in nm, masses in units of the electron mass.
import numpy as np
from scipy import constants as sc
from scipy.optimize import root

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m0 in eV nm^2
HBAR = sc.hbar / sc.e                            # eV s
KB = sc.k / sc.e                                 # eV/K
MW, MB_REAL = 0.067, 0.092                       # well mass, real barrier mass
HEIGHT, BARRIER, WELL = 0.25, 6.0, 5.0
MU, TEMP, EPS_R = 0.040, 77.0, 12.9
DX = 0.5
LENGTH = 2 * BARRIER + WELL
X = np.arange(DX / 2, LENGTH, DX)
IN_BARRIER = (X < BARRIER) | (X > BARRIER + WELL)
DE = 4e-5
E = (np.arange(6000) + 0.5) * DE
DOS = MW / (2 * np.pi * C)                       # 2D states per eV nm^2, spin 2


def wave_number(energy, potential, mass):
    return np.sqrt(mass * (energy - potential) / C + 1e-14 + 0j)


def layers(bias, mb):
    potential = np.where(IN_BARRIER, HEIGHT, 0.0) - bias * X / LENGTH
    return potential, np.where(IN_BARRIER, mb, MW)


def full_transmission(energy, bias, mb=MW, floor=0.0):
    """Solve the wave equation through the whole structure."""
    potential, mass = layers(bias, mb)
    q_out = wave_number(energy, -bias, MW) / MW
    q_in = wave_number(energy, floor, MW) / MW
    psi, flux = np.ones_like(q_out), 1j * q_out
    for u, m in zip(potential[::-1], mass[::-1]):
        k = wave_number(energy, u, m)
        q, c, s = k / m, np.cos(k * DX), np.sin(k * DX)
        psi, flux = c * psi - s * flux / q, q * s * psi + c * flux
    incident = (psi + flux / (1j * q_in)) / 2
    return q_out.real / (q_in.real * abs(incident)**2)


def reflection(energy, bias, mb, side):
    """Reflection of one half of the structure, seen from mid-well."""
    potential, mass = layers(bias, mb)
    half = len(X) // 2
    if side == "emitter":
        seq, contact = list(zip(potential[:half], mass[:half])), 0.0
    else:
        seq = list(zip(potential[half:], mass[half:]))[::-1]
        contact = -bias
    q_old = wave_number(energy, contact, MW) / MW
    r = np.zeros_like(q_old)
    for u, m in seq:
        k = wave_number(energy, u, m)
        step = (k / m - q_old) / (k / m + q_old)
        r = (step + r) / (1 + step * r) * np.exp(2j * k * DX)
        q_old = k / m
    q = wave_number(energy, -bias / 2, MW) / MW
    step = (q - q_old) / (q + q_old)
    return (step + r) / (1 + step * r)


def halves(bias, mb=MW):
    rl = reflection(E, bias, mb, "emitter")
    rr = reflection(E, bias, mb, "collector")
    return rl * rr, 1 - abs(rl)**2, 1 - abs(rr)**2


def level(rho, tl, tr):
    """Lowest level: energy, hbar*round-trip rate, GL, GR; None if absent."""
    ph = np.angle(rho)
    hit = np.where((ph[:-1] < 0) & (ph[1:] >= 0) & (ph[:-1] > -1)
                   & (E[:-1] < 0.12))[0]
    if len(hit) == 0:
        return None
    i = hit[0]
    slope = (ph[i + 1] - ph[i]) / DE
    er = E[i] - ph[i] / slope
    hnu = 1 / slope
    return er, hnu, hnu * np.interp(er, E, tl), hnu * np.interp(er, E, tr)


def supply(energy, bias, temp=TEMP):
    kt = KB * temp
    return kt * (np.logaddexp(0, (MU - energy) / kt)
                 - np.logaddexp(0, (MU - bias - energy) / kt))


TO_KA = sc.e * 1e14 / 1e3                        # e/(s nm^2) -> kA/cm^2


def j_quadrature(trans, energy, bias, temp=TEMP):
    integral = np.sum(trans * supply(energy, bias, temp)) * DE
    return TO_KA * DOS / (2 * np.pi * HBAR) * integral


def j_sequential(lev, bias):
    if lev is None:
        return 0.0
    er, _, gl, gr = lev
    density = DOS * supply(er, bias) * gl / (gl + gr)   # rate balance
    return TO_KA * density * gr / HBAR


def dephased(rho, tl, tr, gamma):
    a2 = abs(rho)**2
    return (tl * tr * (1 - gamma**2 * a2)
            / ((1 - a2) * abs(1 - gamma * rho)**2))


# --- explicit phase histories ---------------------------------------------
rng = np.random.default_rng(7)
r0, sigma = 0.8 * np.exp(0.3j), 0.6
amp = np.ones(200000, complex)
for _ in range(60):
    amp = 1 + r0 * np.exp(1j * sigma * rng.standard_normal(amp.size)) * amp
mc = np.mean(abs(amp)**2)
g0 = np.exp(-sigma**2 / 2)
mc_formula = dephased(r0, 1.0, 1.0, g0)
assert abs(mc / mc_formula - 1) < 0.01           # sampling error about 0.3 %
phi = 2 * np.pi * np.arange(1024) / 1024
frozen = np.ones(1024, complex)
for kick in rng.uniform(0, 2 * np.pi, 200):      # one arbitrary history
    frozen = 1 + 0.8 * np.exp(1j * (phi + kick)) * frozen
area_frozen = np.mean(abs(frozen)**2)
area_clean = np.mean(1 / abs(1 - 0.8 * np.exp(1j * phi))**2)
assert abs(area_frozen / area_clean - 1) < 1e-9

# --- current-voltage curves -----------------------------------------------
volts = 0.050 + 0.002 * np.arange(76)
data, levels, trans = [], [], []
for v in volts:
    h = halves(v)
    data.append(h)
    levels.append(level(*h))
    trans.append(full_transmission(E, v))
j_coh = np.array([j_quadrature(t, E, v) for t, v in zip(trans, volts)])
j_seq = np.array([j_sequential(l, v) for l, v in zip(levels, volts)])
p, ps = int(np.argmax(j_coh)), int(np.argmax(j_seq))
vp = volts[p]
er, hnu, gl, gr = levels[p]
gam = gl + gr
# joining two halves coherently must reproduce the whole structure
join_error = np.max(abs(dephased(*data[p], 1.0) / trans[p] - 1))
assert join_error < 1e-6
assert 0 < p < len(volts) - 1 and abs(p - ps) <= 1
assert j_coh[-1] < 0.5 * j_coh[p] and j_seq[-1] < 0.5 * j_seq[ps]
assert abs(j_seq[p] / j_coh[p] - 1) < 0.03
window = [i for i, l in enumerate(levels) if l and 0.005 < l[0] < 0.035]
worst = max(abs(j_seq[i] / j_coh[i] - 1) for i in window)
assert worst < 0.05                              # finite line width
t_peak = trans[p][E < 0.12].max()
assert abs(t_peak / (4 * gl * gr / gam**2) - 1) < 0.05

# --- dephasing in the same device -----------------------------------------
rows = []
for gphi in (0.0, 0.0005, 0.002, 0.008):
    gamma = np.exp(-gphi / (2 * hnu))
    td = [dephased(*h, gamma) for h in data]
    jd = np.array([j_quadrature(t, E, v) for t, v in zip(td, volts)])
    top = td[p][E < 0.12].max()
    rows.append((gphi, top, jd[p], jd.max(), jd.max() / jd[-1]))
    assert jd.max() > 2 * jd[-1]                 # NDR survives
    if gphi <= 0.002:
        gt = gam + gphi
        assert abs(top / (4 * gl * gr / (gam * gt)) - 1) < 0.06
        assert abs(jd[p] / j_coh[p] - 1) < 2 * gt / MU
j_lost = np.array([j_quadrature(dephased(*h, 0.0), E, v)
                   for h, v in zip(data, volts)])
assert np.all(np.diff(j_lost) > 0)               # no level left, no NDR

# --- sequential transport with in-plane relaxation and Pauli blocking -----
kt = KB * TEMP
width = 0.003
eps = (np.arange(40) + 0.5) * width
f_em = 1 / (1 + np.exp((er + eps - MU) / kt))
f_co = 1 / (1 + np.exp((er + eps - MU + vp) / kt))
W = np.minimum(1, np.exp(-(eps[:, None] - eps[None, :]) / kt))  # j -> i
np.fill_diagonal(W, 0)


def balance(n):
    relax = (1 - n) * (W @ n) - n * (W.T @ (1 - n))
    return (gl * (f_em - n) - gr * (n - f_co)) / gam + relax


n_free = (gl * f_em + gr * f_co) / gam
sol = root(balance, n_free, tol=1e-12)
assert np.max(abs(balance(sol.x))) < 1e-9
j_relaxed = TO_KA * DOS * width * np.sum(sol.x - f_co) * gr / HBAR
mean_free = np.sum(eps * n_free) / np.sum(n_free)
mean_relaxed = np.sum(eps * sol.x) / np.sum(sol.x)
assert mean_relaxed < 0.9 * mean_free            # distribution does change
assert abs(j_relaxed / j_coh[p] - 1) < 0.03      # the current does not

# --- cause of the NDR: restore emitter states below the old edge ----------
v_off = 0.180
j_off = j_quadrature(full_transmission(E, v_off), E, v_off)
E_low = E - 0.040
j_back = j_quadrature(full_transmission(E_low, v_off, floor=-0.040),
                      E_low, v_off)
assert j_back > 10 * j_off

# --- size of neglected effects --------------------------------------------
vm = vp - 0.020
lev_m = level(*halves(vm, MB_REAL))
lev_0 = level(*halves(vm))
assert lev_m is not None and lev_0 is not None
jm_coh = j_quadrature(full_transmission(E, vm, MB_REAL), E, vm)
jm_seq = j_sequential(lev_m, vm)
j0_coh = j_quadrature(full_transmission(E, vm), E, vm)
n_well = DOS * supply(er, vp) * gl / gam         # nm^-2
eps_s = EPS_R * sc.epsilon_0 / sc.e * 1e-9       # charges/(V nm)
shift = n_well * LENGTH / (4 * eps_s)
field = vp / LENGTH
doping = (MW * MU / C)**1.5 / (3 * np.pi**2)     # nm^-3, zero-temperature
depletion = eps_s * field / doping
drop = field * depletion / 2
j_300 = np.array([j_quadrature(t, E, v, 300.0)
                  for t, v in zip(trans, volts)])

print(f"masses: well {MW}, real barrier {MB_REAL} (units of m0)")
print(f"barrier {HEIGHT} eV, {BARRIER} nm; well {WELL} nm")
print(f"Fermi level {MU*1e3:.0f} meV, T {TEMP:.0f} K, kT {kt*1e3:.2f} meV")
print(f"random kicks: mean |A|^2 {mc:.3f}, formula {mc_formula:.3f}")
print(f"phase average: clean {area_clean:.5f}, history {area_frozen:.5f}")
print(f"joined halves vs whole, max rel. error {join_error:.1e}")
print("V (V), Er (meV), J coherent, J sequential (kA/cm2)")
for i in range(15, 76, 5):
    l = levels[i]
    name = f"{l[0]*1e3:6.2f}" if l else "  none"
    print(f"{volts[i]:.3f} {name} {j_coh[i]:.4f} {j_seq[i]:.4f}")
print(f"peak bias: coherent {vp:.3f} V, sequential {volts[ps]:.3f} V")
print(f"at {vp:.3f} V: Er {er*1e3:.2f} meV, hbar*nu {hnu*1e3:.2f} meV")
print(f"GL {gl*1e3:.4f}, GR {gr*1e3:.4f}, sum {gam*1e3:.4f} meV")
print(f"supply S(Er) {supply(er, vp)*1e3:.2f} meV")
print(f"J coherent {j_coh[p]:.4f}, sequential {j_seq[p]:.4f} kA/cm2")
print(f"largest difference for Er 5 to 35 meV: {worst*100:.2f} %")
print(f"peak T: whole {t_peak:.4f}, formula {4*gl*gr/gam**2:.4f}")
print("Gphi (meV), top T, J at peak bias, max J (kA/cm2), maxJ/J(0.2 V)")
for g, top, jp, jmax, ratio in rows:
    print(f"{g*1e3:.1f} {top:.4f} {jp:.4f} {jmax:.4f} {ratio:.1f}")
print(f"phase lost at mid-well each trip: J {j_lost[0]:.4f} at {volts[0]:.3f} V,")
print(f"  {j_lost[p]:.4f} at {vp:.3f} V, {j_lost[-1]:.4f} kA/cm2 at 0.200 V")
print(f"J with in-plane relaxation {j_relaxed:.4f} kA/cm2")
print(f"mean in-plane energy: free {mean_free*1e3:.2f} meV,")
print(f"  relaxed {mean_relaxed*1e3:.2f} meV")
print(f"at {v_off:.3f} V: J {j_off:.5f} kA/cm2; emitter floor")
print(f"  lowered by 40 meV: J {j_back:.4f} kA/cm2")
print(f"barrier mass (normal motion only), {vm:.3f} V: Er {lev_0[0]*1e3:.2f} -> "
      f"{lev_m[0]*1e3:.2f} meV")
print(f"  J coherent {j0_coh:.4f} -> {jm_coh:.4f}, seq. {jm_seq:.4f} kA/cm2")
print(f"level charge {n_well*1e14:.2e} cm-2, thin-sheet shift {shift*1e3:.2f} meV")
print(f"field {field*1e4:.1f} kV/cm, doping {doping*1e21:.2e} cm-3")
print(f"collector, full-depletion estimate (too low) {depletion:.1f} nm, extra drop {drop*1e3:.0f} mV")
print(f"300 K, same Fermi level, energy integral cut off: max J {j_300.max():.4f} kA/cm2,")
print(f"  at {volts[np.argmax(j_300)]:.3f} V, "
      f"maxJ/J(0.2 V) {j_300.max()/j_300[-1]:.1f}")
print("all good")
```

Output:

```
masses: well 0.067, real barrier 0.092 (units of m0)
barrier 0.25 eV, 6.0 nm; well 5.0 nm
Fermi level 40 meV, T 77 K, kT 6.64 meV
random kicks: mean |A|^2 9.070, formula 9.056
phase average: clean 2.77778, history 2.77778
joined halves vs whole, max rel. error 4.7e-10
V (V), Er (meV), J coherent, J sequential (kA/cm2)
0.080  42.74 1.1201 1.1221
0.090  37.64 1.7896 1.7979
0.100  32.53 2.5662 2.5826
0.110  27.41 3.3080 3.3316
0.120  22.28 3.8764 3.9046
0.130  17.13 4.1663 4.1950
0.140  11.98 4.0879 4.1140
0.150   6.81 3.5046 3.5250
0.160   1.63 1.9098 1.9184
0.170   none 0.0892 0.0000
0.180   none 0.0584 0.0000
0.190   none 0.0501 0.0000
0.200   none 0.0479 0.0000
peak bias: coherent 0.134 V, sequential 0.134 V
at 0.134 V: Er 15.07 meV, hbar*nu 24.86 meV
GL 0.0264, GR 0.3774, sum 0.4037 meV
supply S(Er) 25.08 meV
J coherent 4.1847, sequential 4.2132 kA/cm2
largest difference for Er 5 to 35 meV: 0.73 %
peak T: whole 0.2420, formula 0.2443
Gphi (meV), top T, J at peak bias, max J (kA/cm2), maxJ/J(0.2 V)
0.0 0.2420 4.1847 4.1847 87.3
0.5 0.1088 4.1331 4.1331 64.0
2.0 0.0411 3.9834 3.9836 34.8
8.0 0.0119 3.4567 3.4603 11.2
phase lost at mid-well each trip: J 0.5380 at 0.050 V,
  0.9916 at 0.134 V, 1.3529 kA/cm2 at 0.200 V
J with in-plane relaxation 4.2130 kA/cm2
mean in-plane energy: free 15.25 meV,
  relaxed 8.67 meV
at 0.180 V: J 0.05842 kA/cm2; emitter floor
  lowered by 40 meV: J 7.9142 kA/cm2
barrier mass (normal motion only), 0.114 V: Er 25.36 -> 18.10 meV
  J coherent 3.5628 -> 1.2595, seq. 1.2612 kA/cm2
level charge 4.59e+10 cm-2, thin-sheet shift 2.73 meV
field 78.8 kV/cm, doping 6.30e+17 cm-3
collector, full-depletion estimate (too low) 8.9 nm, extra drop 35 mV
300 K, same Fermi level, energy integral cut off: max J 6.8080 kA/cm2,
  at 0.120 V, maxJ/J(0.2 V) 2.5
all good
```
